# Why Hybridized Transition-Metal Impurities Have Several Charge States in One Gap: verification in Python

```python
"""
Result under test: for an impurity shell hybridized with two host bands, the
repulsion between electrons added to its gap level is, in charge mean field,
    U_eff = Z^2 U / (1 + U chi),   and   dn/dM = Z / (1 + U chi).
N: spin-orbitals (flavours) of the shell;  M: electrons in the gap level;
n: charge on the impurity site;  U: bare on-site repulsion;
Z: impurity weight of the gap orbital;  e: mean-field impurity level;
chi = -dn/de at fixed M;  ed: bare impurity level;
V: coupling to each band;  D: half-width of each band (semi-elliptic).
Energies in eV, measured from the valence-band top.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq

N, M0 = 10, 7
GAP, D, V0, U0 = 1.1, 3.0, 1.5, 3.0
MID = GAP / 2
CENTER_V, CENTER_C = -D, GAP + D
DEEP = 0.1          # a deep level is at least this far from both band edges
L = 80              # sites in each chain of the finite host

# ---------- continuum host: closed-form self-energy ----------
nodes, node_weights = np.polynomial.legendre.leggauss(400)
theta = 0.5 * np.pi * (nodes + 1)
theta_weights = 0.5 * np.pi * node_weights


def self_energy(E, V):
    """Self-energy and its derivative at an energy E inside the gap."""
    value, slope = 0.0, 0.0
    for center in (CENTER_V, CENTER_C):
        x = E - center
        root = np.sign(x) * np.sqrt(x * x - D * D)
        value += 2 * V**2 / D**2 * (x - root)
        slope += 2 * V**2 / D**2 * (1 - x / root)
    return value, slope


def valence_weight(e, V):
    """Impurity weight per flavour held by the valence band (quadrature)."""
    x = D * np.cos(theta)
    E = CENTER_V + x
    xc = E - CENTER_C
    sigma_v = 2 * V**2 / D**2 * (x - 1j * D * np.sin(theta))
    sigma_c = 2 * V**2 / D**2 * (xc + np.sqrt(xc * xc - D * D))
    density = -np.imag(1 / (E - e - sigma_v - sigma_c)) / np.pi
    return np.sum(theta_weights * D * np.sin(theta) * density)


def charge_at(E, M, V):
    """Mean-field level e, site charge n and weight Z for a gap level at E."""
    value, slope = self_energy(E, V)
    e, Z = E - value, 1 / (1 - slope)
    return e, N * valence_weight(e, V) + M * Z, Z


def tuned_level(U, V):
    """Bare level that puts the gap level at midgap for M = M0."""
    e, n, _ = charge_at(MID, M0, V)
    return e - U * (n - 0.5)


def continuum_level(M, ed, U, V):
    def mismatch(E):
        e, n, _ = charge_at(E, M, V)
        return e - ed - U * (n - 0.5)
    low, high = 1e-7, GAP - 1e-7
    if mismatch(low) * mismatch(high) > 0:
        return np.nan
    return brentq(mismatch, low, high, xtol=1e-12)


def deep_states(ed, U, V):
    levels = [continuum_level(M, ed, U, V) for M in range(N + 1)]
    return [M for M, E in enumerate(levels) if DEEP < E < GAP - DEEP]


# ---------- finite host: diagonalization ----------
def mean_field(M, ed, U, host):
    """Self-consistent solution; host = (lower, upper, hop, coupling, sites)."""
    lower, upper, hop, coupling, sites = host
    off = np.array([hop] * (sites - 1) + [coupling] * 2 + [hop] * (sites - 1))

    def states(e):
        diagonal = np.array([lower] * sites + [e] + [upper] * sites)
        energies, vectors = eigh_tridiagonal(diagonal, off)
        return energies, vectors[sites]**2

    def charge(w):
        return N * w[:sites].sum() + M * w[sites]

    e = brentq(lambda t: t - ed - U * (charge(states(t)[1]) - 0.5),
               ed - U, ed + U * N, xtol=1e-12)
    energies, w = states(e)
    n = charge(w)
    total = N * energies[:sites].sum() + M * energies[sites] - U * n * n / 2
    return {"total": total, "level": energies[sites], "n": n, "e": e,
            "energies": energies, "w": w, "Z": w[sites],
            "valence": N * w[:sites].sum()}


def response(solution, M, sites):
    """chi from second-order perturbation sums over the eigenstates."""
    E, w = solution["energies"], solution["w"]
    Ev, Eg, Ec = E[:sites], E[sites], E[sites + 1:]
    wv, wg, wc = w[:sites], w[sites], w[sites + 1:]
    v_to_c = np.sum(np.outer(wv, wc) / (Ec[None, :] - Ev[:, None]))
    v_to_g = wg * np.sum(wv / (Eg - Ev))
    g_to_c = wg * np.sum(wc / (Ec - Eg))
    return 2 * (N * v_to_c + (N - M) * v_to_g + M * g_to_c)


chain = (CENTER_V, CENTER_C, D / 2, V0, L)
ed0 = tuned_level(U0, V0)
deep = deep_states(ed0, U0, V0)
ladder = {M: mean_field(M, ed0, U0, chain) for M in deep}
assert M0 - 1 in deep and M0 + 1 in deep

print(f"gap {GAP} eV, D {D} eV, V {V0} eV, U {U0} eV, N {N}, M0 {M0}")
print(f"bare impurity level ed = {ed0:.3f} eV; deep means > {DEEP} eV from edges")
print("M, gap level (eV), site charge n, valence part, gap part, Z:")
for M in deep:
    s = ladder[M]
    assert abs(s["level"] - continuum_level(M, ed0, U0, V0)) < 1e-5
    print(f"  {M}  {s['level']:.4f}  {s['n']:.4f}  {s['valence']:.4f}"
          f"  {M * s['Z']:.4f}  {s['Z']:.4f}")

# Total-energy differences of the chain against the integrated gap level.
gx, gw = np.polynomial.legendre.leggauss(8)
print("mean-field transition levels E(M+1)-E(M) (eV):")
for M in deep[:-1]:
    difference = ladder[M + 1]["total"] - ladder[M]["total"]
    integral = sum(0.5 * wt * continuum_level(M + 0.5 * (x + 1), ed0, U0, V0)
                   for x, wt in zip(gx, gw))
    assert abs(difference - integral) < 1e-5
    print(f"  {M}->{M + 1}: {difference:.4f}")
mf_spacing = (ladder[M0 + 1]["total"] + ladder[M0 - 1]["total"]
              - 2 * ladder[M0]["total"])
print(f"mean-field spacing of the two levels around M0 = {mf_spacing:.4f} eV")

# Finite-difference slopes against the formulas, away from midgap as well.
step = 0.01


def check_slopes(M, ed, U):
    s = mean_field(M, ed, U, chain)
    up = mean_field(M + step, ed, U, chain)
    down = mean_field(M - step, ed, U, chain)
    slope = (up["level"] - down["level"]) / (2 * step)
    charge_slope = (up["n"] - down["n"]) / (2 * step)
    chi = response(s, M, L)
    assert abs(slope / (s["Z"]**2 * U / (1 + U * chi)) - 1) < 2e-3
    assert abs(charge_slope / (s["Z"] / (1 + U * chi)) - 1) < 2e-3
    return slope, charge_slope, chi, s["Z"]


for M in (M0 - 1, M0 + 1):
    check_slopes(M, ed0, U0)
slope0, charge_slope0, chi0, Z0 = check_slopes(M0, ed0, U0)
print(f"at M0: Z = {Z0:.4f}, chi = {chi0:.4f} 1/eV, U*chi = {U0 * chi0:.3f}")
print(f"orbital sharing alone Z^2 U = {Z0**2 * U0:.4f} eV")
print(f"with rehybridization U_eff = {slope0:.4f} eV; U/U_eff = {U0 / slope0:.2f}")
print(f"site charge per added electron dn/dM = {charge_slope0:.4f}")
print(f"large-U limit in charge mean field Z^2/chi = {Z0**2 / chi0:.4f} eV")
print("U (eV), U_eff (eV), dn/dM, gap level kept at midgap:")
for U in (1.0, 3.0, 6.0, 12.0, 24.0):
    slope, charge_slope, chi, Z = check_slopes(M0, tuned_level(U, V0), U)
    assert slope < Z**2 / chi
    print(f"  {U:4.0f}  {slope:.4f}  {charge_slope:.4f}")

print("V (eV), Z at midgap, number of deep charge states in charge mean field:")
deep_count = {}
for V in (0.3, 0.6, 1.0, 1.5, 2.0):
    deep_count[V] = len(deep_states(tuned_level(U0, V), U0, V))
    print(f"  {V:.1f}  {charge_at(MID, M0, V)[2]:.4f}  {deep_count[V]}")
assert deep_count[0.3] < deep_count[1.5]

# ---------- reduced model: one host level per band and flavour ----------
# The host levels reproduce the self-energy and its slope at midgap.
x_mid = MID - CENTER_V
offset = np.sqrt(x_mid**2 - D**2)
coupling = np.sqrt(2 * V0**2 / D**2 * (x_mid - offset) * offset)
EV, EC = MID - offset, MID + offset
reduced = (EV, EC, 0.0, coupling, 1)
# A flavour with one electron: basis valence, impurity, conduction.
h_one = np.array([[EV, coupling, 0], [coupling, 0, coupling],
                  [0, coupling, EC]])
occ_one = np.array([0, 1, 0])
# A flavour with two electrons: basis (v,d), (v,c), (d,c).
h_two = np.array([[EV, coupling, 0], [coupling, EV + EC, coupling],
                  [0, coupling, EC]])
occ_two = np.array([1, 0, 1])


def symmetric_space(h, occupation, count):
    """Permutation-symmetric states of `count` identical flavours."""
    basis = [(i, j, count - i - j) for i in range(count + 1)
             for j in range(count + 1 - i)]
    index = {state: k for k, state in enumerate(basis)}
    H = np.zeros((len(basis), len(basis)))
    for state in basis:
        H[index[state], index[state]] = np.dot(state, np.diag(h))
        for p, q in ((0, 1), (1, 0), (1, 2), (2, 1)):
            if state[q] > 0:
                new = list(state)
                new[q] -= 1
                new[p] += 1
                H[index[tuple(new)], index[state]] += (
                    h[p, q] * np.sqrt(state[q] * (state[p] + 1)))
    return H, np.array(basis) @ occupation


def exact_state(M, ed, U, flavours=N):
    """Exact ground energy and site charge of the reduced model."""
    H1, n1 = symmetric_space(h_one, occ_one, flavours - M)
    H2, n2 = symmetric_space(h_two, occ_two, M)
    n = np.add.outer(n1, n2).ravel()
    H = np.kron(H1, np.eye(len(n2))) + np.kron(np.eye(len(n1)), H2)
    H += np.diag(ed * n + U * n * (n - 1) / 2)
    energy, vector = eigh(H, subset_by_index=[0, 0])
    return energy[0], np.sum(vector[:, 0]**2 * n)


# The symmetric space must hold the true ground state: brute force, 4 flavours.
pieces = [(h_one, occ_one)] * 2 + [(h_two, occ_two)] * 2
H_full, n_full = np.zeros((81, 81)), np.zeros(81)
for k, (h, occ) in enumerate(pieces):
    left, right = 3**k, 3**(3 - k)
    H_full += np.kron(np.kron(np.eye(left), h), np.eye(right))
    n_full += np.kron(np.kron(np.ones(left), occ), np.ones(right))
H_full += np.diag(-4.0 * n_full + U0 * n_full * (n_full - 1) / 2)
assert abs(np.linalg.eigvalsh(H_full)[0] - exact_state(2, -4.0, U0, 4)[0]) < 1e-9

# Choose the bare level so that the two levels around M0 straddle midgap.
trial_levels = ed0 + np.linspace(-6, 6, 61)
centers = [(exact_state(M0 + 1, t, U0)[0] - exact_state(M0 - 1, t, U0)[0]) / 2
           for t in trial_levels]
ed_exact = trial_levels[np.argmin(np.abs(np.array(centers) - MID))]
exact = {M: exact_state(M, ed_exact, U0) for M in range(4, N + 1)}
for M in exact:
    s = mean_field(M, ed_exact, U0, reduced)
    n_empty, n_filled = s["w"][0], s["w"][0] + s["w"][1]
    variance = (N - M) * n_empty * (1 - n_empty) + M * n_filled * (1 - n_filled)
    assert s["total"] - 1e-8 <= exact[M][0] <= s["total"] + U0 * variance / 2 + 1e-8

mf = {M: mean_field(M, ed0, U0, reduced)["total"] for M in (M0 - 1, M0, M0 + 1)}
reduced_spacing = mf[M0 + 1] + mf[M0 - 1] - 2 * mf[M0]
exact_spacing = exact[M0 + 1][0] + exact[M0 - 1][0] - 2 * exact[M0][0]
exact_charge_step = (exact[M0 + 1][1] - exact[M0 - 1][1]) / 2
transitions = [exact[M + 1][0] - exact[M][0] for M in range(4, N)]
print(f"reduced model: host levels {EV:.3f}, {EC:.3f} eV; coupling {coupling:.3f} eV")
print(f"reduced model spacing: charge mean field {reduced_spacing:.4f} eV,"
      f" exact {exact_spacing:.4f} eV")
print(f"exact site charge per added electron = {exact_charge_step:.4f}"
      f" (ed = {ed_exact:.2f} eV)")
print("exact levels 4->5 to 9->10 (eV): " + " ".join(f"{t:.3f}" for t in transitions))
print(f"exact levels inside the gap: {sum(0 < t < GAP for t in transitions)}")

# ---------- sizes of neglected effects (rough silicon values) ----------
permittivity, bond, second_shell = 11.7, 0.235, 0.384      # -, nm, nm
hund, stiffness, temperature = 0.7, 2000.0, 300.0          # eV, eV/nm^2, K


def shell_repulsion(radius_nm):
    return const.e / (4 * np.pi * const.epsilon_0 * permittivity * radius_nm * 1e-9)


exchange = Z0 * hund * Z0 * (N - M0)
level_slope = (continuum_level(M0, ed0, U0, 1.01 * V0)
               - continuum_level(M0, ed0, U0, 0.99 * V0)) / 0.02
relaxation = (3.5 * level_slope / bond)**2 / stiffness     # V falls as bond^-3.5
with_shell = exact_spacing + shell_repulsion(second_shell)
print(f"inputs: permittivity {permittivity}, shells {bond} and {second_shell} nm,"
      f" Hund J {hund} eV, stiffness {stiffness:.0f} eV/nm^2")
print(f"repulsion of charge on first shell {shell_repulsion(bond):.3f} eV,"
      f" on second shell {shell_repulsion(second_shell):.3f} eV")
print(f"exchange splitting of the gap level with orbitals held fixed (moment Z(N-M0)) = {exchange:.3f} eV")
print(f"spacing removed by breathing relaxation = {relaxation:.5f} eV")
print(f"thermal energy at {temperature:.0f} K = "
      f"{const.k * temperature / const.e:.4f} eV")
print(f"exact spacing plus second-shell repulsion = {with_shell:.3f} eV;"
      f" gap/spacing = {GAP / with_shell:.2f}")
print("verified")
```

Printed output:

```
gap 1.1 eV, D 3.0 eV, V 1.5 eV, U 3.0 eV, N 10, M0 7
bare impurity level ed = -16.158 eV; deep means > 0.1 eV from edges
M, gap level (eV), site charge n, valence part, gap part, Z:
  3  0.1318  5.7863  4.5889  1.1974  0.3991
  4  0.1863  5.8293  4.0614  1.7679  0.4420
  5  0.2721  5.8907  3.4605  2.4302  0.4860
  6  0.3981  5.9738  2.8456  3.1283  0.5214
  7  0.5500  6.0693  2.3267  3.7426  0.5347
  8  0.6895  6.1569  1.9687  4.1882  0.5235
  9  0.7950  6.2256  1.7437  4.4819  0.4980
  10  0.8691  6.2767  1.6009  4.6758  0.4676
mean-field transition levels E(M+1)-E(M) (eV):
  3->4: 0.1570
  4->5: 0.2260
  5->6: 0.3318
  6->7: 0.4734
  7->8: 0.6222
  8->9: 0.7452
  9->10: 0.8343
mean-field spacing of the two levels around M0 = 0.1487 eV
at M0: Z = 0.5347, chi = 1.5486 1/eV, U*chi = 4.646
orbital sharing alone Z^2 U = 0.8576 eV
with rehybridization U_eff = 0.1519 eV; U/U_eff = 19.75
site charge per added electron dn/dM = 0.0947
large-U limit in charge mean field Z^2/chi = 0.1846 eV
U (eV), U_eff (eV), dn/dM, gap level kept at midgap:
     1  0.1122  0.2098
     3  0.1519  0.0947
     6  0.1666  0.0519
    12  0.1752  0.0273
    24  0.1797  0.0140
V (eV), Z at midgap, number of deep charge states in charge mean field:
  0.3  0.9664  1
  0.6  0.8778  2
  1.0  0.7211  6
  1.5  0.5347  8
  2.0  0.3926  11
reduced model: host levels -1.348, 2.448 eV; coupling 1.252 eV
reduced model spacing: charge mean field 0.1888 eV, exact 0.2667 eV
exact site charge per added electron = 0.1408 (ed = -16.76 eV)
exact levels 4->5 to 9->10 (eV): -0.052 0.142 0.403 0.670 0.880 1.037
exact levels inside the gap: 5
inputs: permittivity 11.7, shells 0.235 and 0.384 nm, Hund J 0.7 eV, stiffness 2000 eV/nm^2
repulsion of charge on first shell 0.524 eV, on second shell 0.321 eV
exchange splitting of the gap level with orbitals held fixed (moment Z(N-M0)) = 0.600 eV
spacing removed by breathing relaxation = 0.00887 eV
thermal energy at 300 K = 0.0259 eV
exact spacing plus second-shell repulsion = 0.587 eV; gap/spacing = 1.87
verified
```
